**Two different circuits with the same admittance at every frequency**

The program compares network A, a capacitor C1 in series with the parallel pair (C2, R), with network B, a capacitor Cp in parallel with the series branch (Rs, Cs). With α = C1/(C1+C2), they are equivalent when Cp = C1C2/(C1+C2), Cs = αC1 and Rs = R/α². It asserts this symbolically, by solving the node equations, and in the time domain, where terminal charge, stored energy and heating rate also agree. A listing of all placements of two capacitors and one resistor finds two wirings with three visible parameters. For a model of a silicon capacitor without interface traps, the output shows a largest relative mismatch of 2.5×10⁻¹⁵ between 0.01 and 100 Hz, and a false trap density of 1.96×10¹² cm⁻² eV⁻¹. Fits of both wirings to the same data with 1 % noise leave equal residuals. Further assertions cover a continuous family of four-element circuits, the response with a 20 nm oxide, the generation conductance and the finite inversion-layer capacitance. The remaining lines estimate effects that the simple model neglects, using rough material parameters.

## Numerical check

```python
# RESULT UNDER TEST
# Network A: C1 in series with (C2 parallel R).
# Network B: Cp in parallel with (Rs in series with Cs).
# They have the same admittance Y at every frequency when
#   a = C1/(C1+C2), Cp = C1*C2/(C1+C2), Cs = a*C1, Rs = R/a**2.
# C_L, C_H: low- and high-frequency capacitance; tau: relaxation time.
# Circuit units per area: uF/cm2, Mohm cm2, s, uS/cm2.
# Semiconductor estimates use cm, V, s, C, F. Time factor exp(+i w t).
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import least_squares


def solve_network(omega, elements):
    """Node 0 is ground, node 1 the driven terminal, 2 and 3 are inner.
    Returns admittance and inner voltages for unit terminal voltage."""
    lap = np.zeros((4, 4), dtype=complex)
    for n1, n2, kind, value in elements:
        y = 1j * omega * value if kind == "C" else 1 / value
        lap[n1, n1] += y
        lap[n2, n2] += y
        lap[n1, n2] -= y
        lap[n2, n1] -= y
    inner = -np.linalg.pinv(lap[2:, 2:], rcond=1e-10) @ lap[2:, 1]
    return lap[1, 1] + lap[1, 2:] @ inner, inner


def spectrum(omegas, elements):
    return np.array([solve_network(w, elements)[0] for w in omegas])


def net_a(c1, c2, r):
    return [(1, 2, "C", c1), (2, 0, "C", c2), (2, 0, "R", r)]


def net_b(cp, cs, rs):
    return [(1, 0, "C", cp), (1, 2, "C", cs), (2, 0, "R", rs)]


def a_to_b(c1, c2, r):
    a = c1 / (c1 + c2)
    return c1 * c2 / (c1 + c2), a * c1, r / a**2


def b_to_a(cp, cs, rs):
    return cp + cs, cp * (cp + cs) / cs, rs * (cs / (cp + cs))**2


# ---- symbolic identity from the series and parallel rules
s, x1, x2, xr = sp.symbols("s x1 x2 xr", positive=True)
yp, ys, yr = a_to_b(x1, x2, xr)
sym_a = 1 / (1 / (s * x1) + 1 / (s * x2 + 1 / xr))
sym_b = s * yp + 1 / (yr + 1 / (s * ys))
assert sp.simplify(sym_a - sym_b) == 0

# ---- example parameters (rough typical values)
q, kB = const.e, const.k
eps0 = const.epsilon_0 / 100            # F/cm
eps_ox, eps_si = 3.9 * eps0, 11.7 * eps0
temperature = 350.0
vt = kB * temperature / q               # thermal voltage, V
t_ox, width = 10e-7, 300e-7             # cm
doping, n_i = 1e16, 3e11                # cm^-3
R = 0.5                                 # Mohm cm2
C1 = eps_ox / t_ox * 1e6
C2 = eps_si / width * 1e6
Cp, Cs, Rs = a_to_b(C1, C2, R)
alpha = C1 / (C1 + C2)
C_L, C_H, tau = C1, C1 * C2 / (C1 + C2), R * (C1 + C2)
assert np.allclose(b_to_a(Cp, Cs, Rs), (C1, C2, R), rtol=1e-12)

# ---- circuit solution of both networks
freqs = np.logspace(-2, 2, 31)
omegas = 2 * np.pi * freqs
Y_A = spectrum(omegas, net_a(C1, C2, R))
Y_B = spectrum(omegas, net_b(Cp, Cs, Rs))
mismatch = np.max(abs(Y_A / Y_B - 1))
assert mismatch < 1e-11
Y_form = 1j*omegas*(C_L + 1j*omegas*tau*C_H) / (1 + 1j*omegas*tau)
assert np.allclose(Y_A, Y_form, rtol=1e-11)
for w in omegas:
    v_a = solve_network(w, net_a(C1, C2, R))[1][0]
    v_b = solve_network(w, net_b(Cp, Cs, Rs))[1][0]
    assert abs(v_a - alpha * v_b) < 1e-11
# changing both resistors by the same factor keeps the tie
assert np.allclose(spectrum(omegas, net_a(C1, C2, R / 3)),
                   spectrum(omegas, net_b(Cp, Cs, Rs / 3)), rtol=1e-11)

# ---- loss peak located on a fine frequency grid
w_fine = np.logspace(-0.5, 0.5, 2001) / tau
loss = spectrum(w_fine, net_a(C1, C2, R)).real / w_fine
w_peak, peak = w_fine[np.argmax(loss)], loss.max()
assert abs(w_peak * tau - 1) < 0.002
assert abs(peak / ((C_L - C_H) / 2) - 1) < 1e-5


# ---- time domain: charge, stored energy and heat under a mixed drive
def drive(t):
    return np.sin(7 * t) + 0.5 * np.sin(23 * t)


def slope(t):
    return 7 * np.cos(7 * t) + 11.5 * np.cos(23 * t)


def motion(t, v):
    return [(C1 * slope(t) - v[0] / R) / (C1 + C2),
            slope(t) - v[1] / (Rs * Cs)]


times = np.linspace(0, 2, 201)
run = solve_ivp(motion, (0, 2), [0, 0], t_eval=times,
                rtol=1e-10, atol=1e-12)
assert run.success
va, vb = run.y
V = drive(times)
assert np.allclose(C1*(V-va), Cp*V + Cs*(V-vb), atol=1e-8)
assert np.allclose(C1*(V-va)**2 + C2*va**2,
                   Cp*V**2 + Cs*(V-vb)**2, atol=1e-8)
assert np.allclose(va**2 / R, vb**2 / Rs, atol=1e-8)

# ---- list all placements of two capacitors and one resistor
test_w = np.array([0.3, 1.0, 3.0, 8.0])
values = np.array([1.3, 0.4, 0.9])
pairs = list(itertools.combinations(range(4), 2))


def placed(placement, vals):
    return spectrum(test_w, [(e[0], e[1], k, v) for e, k, v in
                             zip(placement, "CCR", vals)])


found = []
for placement in itertools.product(pairs, repeat=3):
    columns = []
    for i in range(3):
        up, down = values.copy(), values.copy()
        up[i] *= np.exp(1e-4)
        down[i] *= np.exp(-1e-4)
        d = (placed(placement, up) - placed(placement, down)) / 2e-4
        columns.append(np.concatenate([d.real, d.imag]))
    sv = np.linalg.svd(np.array(columns).T, compute_uv=False)
    if np.sum(sv > 1e-5) == 3:
        y = placed(placement, values)
        if not any(np.allclose(y, z, rtol=1e-9) for z in found):
            found.append(y)
known = []
for ca, cb in ((1.3, 0.4), (0.4, 1.3)):
    known.append(spectrum(test_w, net_a(ca, cb, 0.9)))
    known.append(spectrum(test_w, net_b(ca, cb, 0.9)))
assert len(found) == 4
assert all(any(np.allclose(y, z) for z in found) for y in known)
n_wirings = len(found) // 2             # two capacitor labellings each


# ---- fits of both wirings to clean and noisy data
def fit(builder, data, start):
    def residual(logs):
        d = spectrum(omegas, builder(*np.exp(logs))) / data - 1
        return np.concatenate([d.real, d.imag])
    out = least_squares(residual, np.log(start), jac="3-point",
                        method="lm", xtol=1e-13, ftol=1e-13, gtol=1e-13)
    return np.exp(out.x), np.sqrt(np.mean(out.fun**2))


clean_b, rms_clean = fit(net_b, Y_A, [0.05, 0.2, 1.0])
assert rms_clean < 1e-7
assert np.allclose(clean_b, (Cp, Cs, Rs), rtol=1e-5)
rng = np.random.default_rng(4)
noise = rng.normal(size=31) + 1j * rng.normal(size=31)
noisy = Y_A * (1 + 0.01 * noise)
fit_a, rms_a = fit(net_a, noisy, [0.2, 0.05, 1.0])
fit_b, rms_b = fit(net_b, noisy, [0.05, 0.2, 1.0])
assert abs(rms_a / rms_b - 1) < 1e-6
assert np.allclose(a_to_b(*fit_a), fit_b, rtol=1e-4)


# ---- continuum of four-element networks
def net_four(c0, ca, cb, rb):
    return [(1, 2, "C", c0), (2, 0, "C", ca),
            (2, 3, "R", rb), (3, 0, "C", cb)]


def family(c0):
    ca = c0 * C_H / (c0 - C_H)
    cb = c0 * C_L / (c0 - C_L) - ca
    rb = tau * (c0 - C_H) / (c0 - C_L) / cb
    return c0, ca, cb, rb


members = [family(f * C_L) for f in (1.05, 2.0, 10.0)]
for m in members:
    assert np.allclose(spectrum(omegas, net_four(*m)), Y_A, rtol=1e-9)
assert np.allclose(family(1e7 * C_L)[1:], (Cp, Cs, Rs), rtol=1e-5)
near_a = family(C_L * (1 + 1e-7))
assert np.allclose((near_a[1], near_a[3]), (C2, R), rtol=1e-5)
assert near_a[2] > 1e5 * C_L

# ---- second oxide thickness, read from the circuit's own response
C1_thick = eps_ox / (2 * t_ox) * 1e6
thick = net_a(C1_thick, C2, R)
low = solve_network(1e-4 / tau, thick)[0].imag / (1e-4 / tau)
high = solve_network(1e4 / tau, thick)[0].imag / (1e4 / tau)
loss2 = spectrum(w_fine * 2, thick).real / (w_fine * 2)
tau_thick = 1 / (2 * w_fine[np.argmax(loss2)])
assert abs(tau_thick / (R * (C1_thick + C2)) - 1) < 0.002
assert abs((low - high) / (C1_thick**2 / (C1_thick + C2)) - 1) < 1e-5

# ---- generation lifetime implied by R
phi_f = vt * np.log(doping / n_i)
field_mid = np.sqrt(2 * q * doping * phi_f / eps_si)
lifetime = q * n_i * R * 1e6 / field_mid
w_2phi = np.sqrt(4 * eps_si * phi_f / (q * doping))


def generation_current(split):
    """Recombination law integrated over the depletion layer, A/cm2."""
    def rate(z):
        psi = q * doping * (z * w_2phi)**2 / (2 * eps_si)
        u = (psi - phi_f) / vt
        n, p = n_i * np.exp(u - split / vt), n_i * np.exp(-u)
        return (n_i**2 - n * p) / (lifetime * (n + p + 2 * n_i))
    return q * w_2phi * quad(rate, 0, 1, epsabs=0, epsrel=1e-9,
                             limit=200)[0]


G_num = generation_current(1e-4) / 1e-4
assert abs(G_num * R * 1e6 - 1) < 0.03  # field varies across the peak
swing = 0.010 * alpha
nonlinear = max(abs(generation_current(v) / v / G_num - 1)
                for v in (swing, -swing))

# ---- finite capacitance of the inversion layer
Q_inv = C1 * 1e-6 * 1.0                 # charge for 1 V across the oxide
Q_dep = q * doping * width
Q_tot = Q_inv + Q_dep
n_s = (Q_tot**2 - Q_dep**2) / (2 * eps_si * q * vt)
C_inv = q * n_s * eps_si / Q_tot * 1e6
psi_s = vt * np.log(n_s * doping / n_i**2)
w_full = np.sqrt(2 * eps_si * psi_s / (q * doping))


def surface_charge(psi_top):
    def rho(psi):
        return q * (doping + n_i**2 / doping * np.exp(psi / vt))
    area = quad(rho, 0, psi_top, epsrel=1e-10, limit=200)[0]
    return np.sqrt(2 * eps_si * area)


dpsi = 1e-4
C_num = (surface_charge(psi_s + dpsi)
         - surface_charge(psi_s - dpsi)) / (2 * dpsi) * 1e6
assert abs(C_num / C_inv - 1) < 0.02    # differs by depletion charge
C1_eff = C1 * (C2 + C_inv) / (C1 + C2 + C_inv)
C2_eff = C1_eff * C_H / (C1_eff - C_H)
tau_eff = R * C_inv * (C1 + C2) / (C1 + C2 + C_inv)
R_eff = tau_eff / (C1_eff + C2_eff)
assert np.allclose(spectrum(omegas, net_four(C1, C2, C_inv, R)),
                   spectrum(omegas, net_a(C1_eff, C2_eff, R_eff)),
                   rtol=1e-9)
C_shift = eps_si / 1e-7 * 1e6           # charge pushed 1 nm deeper
quantum_drop = 1 - 1 / (1 + C1 / C_shift)
N_c = 2.8e19 * (temperature / 300)**1.5  # rough band density

# ---- remaining neglected effects
diffusivity = 25.0                      # cm2/s, rough
G_diff = q * n_i**2 / doping * np.sqrt(diffusivity / lifetime) / vt
substrate = 0.1                         # ohm cm2, rough
substrate_effect = substrate * 1e-6 * abs(Y_A[-1])
V_ox = Q_tot / (C1 * 1e-6)
barrier, mass = 3.1, 0.4 * const.m_e    # eV, kg, rough


def kappa(z):
    return np.sqrt(2 * mass * q * (barrier - V_ox * z)) / const.hbar


log_T = -2 * quad(kappa, 0, 1)[0] * t_ox / 100 / np.log(10)

# ---- output
print(f"Temperature {temperature:.0f} K; thermal voltage {vt*1e3:.2f} mV")
print(f"Oxide {t_ox*1e7:.0f} nm; depletion width {width*1e7:.0f} nm")
print(f"Doping {doping:.1e}; intrinsic density {n_i:.1e} cm^-3")
print(f"A: C1 {C1:.5f}, C2 {C2:.5f} uF/cm2; R {R:.4f} Mohm cm2")
print(f"B: Cp {Cp:.5f}, Cs {Cs:.5f} uF/cm2; Rs {Rs:.4f} Mohm cm2")
print(f"Inner-voltage factor alpha {alpha:.5f}")
print(f"C_L {C_L:.5f}, C_H {C_H:.5f} uF/cm2; tau {tau:.5f} s")
print(f"Loss peak {peak:.5f} uF/cm2 at {w_peak/(2*np.pi):.4f} Hz")
for f in (0.1, 1.0, 10.0):
    ya = solve_network(2*np.pi*f, net_a(C1, C2, R))[0]
    yb = solve_network(2*np.pi*f, net_b(Cp, Cs, Rs))[0]
    print(f"{f:.1f} Hz, Y_A: {ya.real:.6f} + i {ya.imag:.6f} uS/cm2")
    print(f"{f:.1f} Hz, Y_B: {yb.real:.6f} + i {yb.imag:.6f} uS/cm2")
print(f"Largest relative mismatch, 0.01-100 Hz: {mismatch:.1e}")
print(f"Naive trap density Cs/q: {Cs*1e-6/q:.3e} cm^-2 eV^-1")
print(f"Wirings with three visible parameters: {n_wirings}")
print(f"Clean-data fit of B, rms relative residual {rms_clean:.1e}")
print(f"1% noise, rms residual: A {rms_a:.8f}, B {rms_b:.8f}")
print("Noisy fit A (C1,C2 uF/cm2; R Mohm cm2):", np.round(fit_a, 5))
print("Noisy fit B (Cp,Cs uF/cm2; Rs Mohm cm2):", np.round(fit_b, 5))
print("Four-element family: C0, Ca, Cb in uF/cm2; Rb in Mohm cm2")
for m in members:
    print("  " + ", ".join(f"{v:.5f}" for v in m)
          + f"; Cb/q {m[2]*1e-6/q:.3e} cm^-2 eV^-1")
print(f"20 nm oxide, A: C_L {low:.5f}, C_H {high:.5f} uF/cm2")
print(f"20 nm oxide, A: C_L-C_H {low-high:.5f} uF/cm2, "
      f"tau {tau_thick:.4f} s")
print(f"20 nm oxide, fixed branch: C_L-C_H {Cs:.5f} uF/cm2, "
      f"tau {Rs*Cs:.4f} s")
print(f"Fermi potential {phi_f:.4f} V; midgap field {field_mid:.3e} V/cm")
print(f"Generation lifetime implied by R: {lifetime*1e6:.3f} us")
print(f"Integrated generation conductance times R: {G_num*R*1e6:.4f}")
print(f"Depletion width at 2 phi_F {w_2phi*1e7:.0f} nm; "
      f"at full surface potential {w_full*1e7:.0f} nm")
print(f"Inversion-layer capacitance {C_inv:.3f} uF/cm2")
print(f"Refitted A: C1 {C1_eff:.5f}, C2 {C2_eff:.5f} uF/cm2; "
      f"R {R_eff:.4f} Mohm cm2")
print(f"C_L drop from 1 nm charge shift: {100*quantum_drop:.2f} %")
print(f"Surface electrons {n_s:.2e} cm^-3; ratio to N_c {n_s/N_c:.2f}")
print(f"Bulk diffusion / generation conductance: {G_diff*R*1e6:.3f}")
print(f"Change in current/voltage at 10 mV drive: {100*nonlinear:.2f} %")
print(f"Substrate effect at 100 Hz: {substrate_effect:.1e} (relative)")
print(f"Oxide field {V_ox/t_ox/1e6:.3f} MV/cm; "
      f"log10 tunnelling factor {log_T:.1f}")
print("checks complete")
```

Printed output:

```
Temperature 350 K; thermal voltage 30.16 mV
Oxide 10 nm; depletion width 300 nm
Doping 1.0e+16; intrinsic density 3.0e+11 cm^-3
A: C1 0.34531, C2 0.03453 uF/cm2; R 0.5000 Mohm cm2
B: Cp 0.03139, Cs 0.31392 uF/cm2; Rs 0.6050 Mohm cm2
Inner-voltage factor alpha 0.90909
C_L 0.34531, C_H 0.03139 uF/cm2; tau 0.18992 s
Loss peak 0.15696 uF/cm2 at 0.8380 Hz
0.1 Hz, Y_A: 0.023207 + i 0.214197 uS/cm2
0.1 Hz, Y_B: 0.023207 + i 0.214197 uS/cm2
1.0 Hz, Y_A: 0.971008 + i 1.010947 uS/cm2
1.0 Hz, Y_B: 0.971008 + i 1.010947 uS/cm2
10.0 Hz, Y_A: 1.641366 + i 2.109972 uS/cm2
10.0 Hz, Y_B: 1.641366 + i 2.109972 uS/cm2
Largest relative mismatch, 0.01-100 Hz: 2.5e-15
Naive trap density Cs/q: 1.959e+12 cm^-2 eV^-1
Wirings with three visible parameters: 2
Clean-data fit of B, rms relative residual 5.6e-16
1% noise, rms residual: A 0.00964355, B 0.00964355
Noisy fit A (C1,C2 uF/cm2; R Mohm cm2): [0.34531 0.03437 0.50143]
Noisy fit B (Cp,Cs uF/cm2; Rs Mohm cm2): [0.03126 0.31405 0.60622]
Four-element family: C0, Ca, Cb in uF/cm2; Rb in Mohm cm2
  0.36258, 0.03437, 7.21721, 0.50477; Cb/q 4.505e+13 cm^-2 eV^-1
  0.69063, 0.03289, 0.65774, 0.55125; Cb/q 4.105e+12 cm^-2 eV^-1
  3.45313, 0.03168, 0.35200, 0.59405; Cb/q 2.197e+12 cm^-2 eV^-1
20 nm oxide, A: C_L 0.17266, C_H 0.02878 uF/cm2
20 nm oxide, A: C_L-C_H 0.14388 uF/cm2, tau 0.1036 s
20 nm oxide, fixed branch: C_L-C_H 0.31392 uF/cm2, tau 0.1899 s
Fermi potential 0.3141 V; midgap field 3.117e+04 V/cm
Generation lifetime implied by R: 0.771 us
Integrated generation conductance times R: 1.0122
Depletion width at 2 phi_F 285 nm; at full surface potential 331 nm
Inversion-layer capacitance 6.424 uF/cm2
Refitted A: C1 0.32779, C2 0.03472 uF/cm2; R 0.4947 Mohm cm2
C_L drop from 1 nm charge shift: 3.23 %
Surface electrons 1.52e+19 cm^-3; ratio to N_c 0.43
Bulk diffusion / generation conductance: 0.136
Change in current/voltage at 10 mV drive: 6.18 %
Substrate effect at 100 Hz: 2.0e-06 (relative)
Oxide field 1.139 MV/cm; log10 tunnelling factor -44.7
checks complete
```
